# Frozen-potential band energies versus self-consistent energies in a Hubbard trilayer: verification in Python

```python
"""
RESULT UNDER TEST
Mean-field Hubbard trilayer (magnet / spacer / magnet), fixed electron number.
The frozen-potential difference of band free energies between antiparallel
(AP) and parallel (P) alignment equals the self-consistent difference of total
free energies up to an error
    1/2 D^T (W chi_N W - W) D + third order,
D = frozen input spin densities minus converged AP spin densities,
W = matrix coupling opposite spins on a layer by U,
chi_N = static density response at fixed electron number.
SYMBOLS
x[s, i]  electrons of spin s in layer i per in-plane cell (s = 0 up, 1 down)
eps, U   site energy and Hubbard repulsion of each layer (eV)
t, a     hopping (eV) and lattice constant (m), simple cubic stacking
J        (F_AP - F_P) / a^2, positive when parallel alignment is favoured
"""
import numpy as np
from scipy import constants as sc
from scipy.interpolate import make_interp_spline
from scipy.optimize import brentq
from scipy.special import xlogy, expit, logsumexp

t = 0.4
a = 0.25e-9
temperature = 300.0
kT = sc.k * temperature / sc.e
U_MAG, U_SPACER = 4.5, 1.0
EPS_MAG, EPS_SPACER = 0.1, 0.0
N_MAG, N_SPACER = 0.5, 0.8      # nominal electrons per site, fix the total
M_LAYERS = 4
to_mJ = sc.e / a**2 * 1e3       # eV per cell -> mJ/m^2


class InPlane:
    """In-plane k sum of the grand potential as a spline in (level - mu)."""
    def __init__(self, kT, nk):
        c = np.cos((np.arange(nk // 2) + 0.5) * 2 * np.pi / nk)
        i, j = np.triu_indices(nk // 2)
        self.kT = kT
        self.ek = -2 * t * (c[i] + c[j])
        w = np.where(i == j, 1.0, 2.0)
        self.w = w / w.sum()
        grid = np.arange(-12.0, 12.0, 0.2 * kT)
        g = np.array([-kT * (self.w @ np.logaddexp(0, -(self.ek + y) / kT))
                      for y in grid])
        self.G = make_interp_spline(grid, g, k=5)
        self.f = self.G.derivative()
        self.df = self.G.derivative(2)


class Stack:
    """Layer parameters; s scales the hopping across both interfaces."""
    def __init__(self, n_sp, u_sp, s=1.0, m=M_LAYERS):
        self.m, self.n_sp, self.L = m, n_sp, 2 * m + n_sp
        mag = np.ones(self.L, bool)
        mag[m:m + n_sp] = False
        self.mag = mag
        self.U = np.where(mag, U_MAG, u_sp)
        self.eps = np.where(mag, EPS_MAG, EPS_SPACER)
        hop = np.full(self.L - 1, -t)
        hop[[m - 1, m + n_sp - 1]] *= s
        self.chain = np.diag(self.eps) + np.diag(hop, 1) + np.diag(hop, -1)
        self.ne = 2 * m * N_MAG + n_sp * N_SPACER
        Z = np.zeros((self.L, self.L))
        self.W = np.block([[Z, np.diag(self.U)], [np.diag(self.U), Z]])

    def start(self):
        return np.array([np.where(self.mag, 0.47, 0.40),
                         np.where(self.mag, 0.03, 0.40)])

    def flip_right(self, x):
        r = self.m + (self.n_sp + 1) // 2
        y = x.copy()
        y[:, r:] = x[::-1, r:]
        return y

    def double_count(self, x):
        return np.sum(self.U * x[0] * x[1])


def band(st, x, tab):
    """One diagonalization: band free energy, output densities, levels."""
    H = np.array([st.chain + np.diag(st.U * x[1 - s]) for s in (0, 1)])
    e, C = np.linalg.eigh(H)
    mu = brentq(lambda q: tab.f(e - q).sum() - st.ne,
                e.min() - 3, e.max() + 3, xtol=1e-15, rtol=1e-15)
    n = np.einsum('sin,sn->si', C**2, tab.f(e - mu))
    return tab.G(e - mu).sum() + mu * st.ne, n, e, C, mu


def response(e, C, mu, tab):
    """Static density response to layer potentials at fixed electron number."""
    L = e.shape[1]
    chi = np.zeros((2 * L, 2 * L))
    for s in (0, 1):
        y = e[s] - mu
        p = tab.f(y)
        d = y[:, None] - y[None, :]
        close = np.abs(d) < 1e-6
        K = np.where(close, tab.df((y[:, None] + y[None, :]) / 2),
                     (p[:, None] - p[None, :]) / np.where(close, 1.0, d))
        P = C[s][:, None, :] * C[s][None, :, :]
        chi[s * L:(s + 1) * L, s * L:(s + 1) * L] = np.sum((P @ K) * P, axis=2)
    u = chi.sum(1)
    return chi - np.outer(u, u) / u.sum()


def scf(st, x, tab):
    """Linear mixing far from the solution, Newton steps near it."""
    newton = 0
    for _ in range(3000):
        F, n, e, C, mu = band(st, x, tab)
        r = n - x
        size = np.abs(r).max()
        if size < 1e-13 or newton == 10:
            break
        if size > 1e-4:
            x = x + 0.3 * r
        else:
            A = np.eye(2 * st.L) - response(e, C, mu, tab) @ st.W
            x = x + np.linalg.solve(A, r.ravel()).reshape(2, -1)
            newton += 1
    assert size < 1e-10, size
    return dict(x=x, Fb=F, F=F - st.double_count(x), e=e, C=C, mu=mu)


def compare(st, tab):
    P = scf(st, st.start(), tab)
    frozen = st.flip_right(P['x'])
    Fb = band(st, frozen, tab)[0]
    AP = scf(st, frozen, tab)
    D = frozen - AP['x']
    J, Jf = AP['F'] - P['F'], Fb - P['Fb']
    return dict(P=P, AP=AP, frozen=frozen, D=D, J=J, Jf=Jf, err=Jf - J,
                scale=0.5 * np.sum(st.U * D**2))


def local_second_order(e, C, mu, kT, ek, w, U):
    """Second-order correlation free energy, same-site terms only."""
    y = e[:, :, None] + ek - mu
    empty, full = -np.logaddexp(0, -y / kT), -np.logaddexp(0, y / kT)
    g, gw = np.polynomial.legendre.leggauss(48)
    u, gw = (g + 1) / 2, gw / 2
    total = 0.0
    for ui, wi in zip(u, gw):
        tau = ui**3 / (2 * kT)
        A = np.einsum('sin,sn->si', C**2, np.exp(empty - y * tau) @ w)
        B = np.einsum('sin,sn->si', C**2, np.exp(full + y * tau) @ w)
        bubble = A[0] * B[0] * A[1] * B[1]
        total -= wi * 3 * ui**2 / (2 * kT) * np.sum(U**2 * bubble)
    return total


# --- Test: total free energy from real-space density matrices ---------------
hot = InPlane(0.2, 4)
small = Stack(2, U_SPACER, m=2)
sol = scf(small, small.start(), hot)
ring = -t * (np.eye(4, k=1) + np.eye(4, k=-1))
ring[0, 3] = ring[3, 0] = t                    # antiperiodic boundary
plane = np.kron(ring, np.eye(4)) + np.kron(np.eye(4), ring)
H0 = np.kron(small.chain, np.eye(16)) + np.kron(np.eye(small.L), plane)
F_cluster, n_cluster = 0.0, []
for s in (0, 1):
    pot = np.kron(np.diag(small.U * sol['x'][1 - s]), np.eye(16))
    ev, V = np.linalg.eigh(H0 + pot)
    occ = expit(-(ev - sol['mu']) / hot.kT)
    rho = (V * occ) @ V.T
    minus_S = np.sum(xlogy(occ, occ) + xlogy(1 - occ, 1 - occ))
    F_cluster += (np.sum(H0 * rho) + hot.kT * minus_S) / 16
    n_cluster.append(np.diag(rho).reshape(small.L, 16).mean(1))
n_cluster = np.array(n_cluster)
F_cluster += np.sum(small.U * n_cluster[0] * n_cluster[1])
cluster_gap = abs(F_cluster - sol['F'])
assert cluster_gap < 1e-5
assert np.abs(n_cluster - sol['x']).max() < 1e-5

# --- Test: correlation estimate against exact diagonalization ---------------
low, Zs, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ops = []
for j in range(4):
    op = np.eye(1)
    for q in range(4):
        op = np.kron(op, Zs if q < j else (low if q == j else I2))
    ops.append(op)
h2 = np.array([[[-0.1, -0.4], [-0.4, 0.3]], [[0.2, -0.4], [-0.4, 0.1]]])
kt2 = 0.1
e2, C2 = np.linalg.eigh(h2)
nbar = np.einsum('sin,sn->si', C2**2, expit(-e2 / kt2))[:, 0]
Hf = sum(h2[s, i, j] * ops[2 * s + i].T @ ops[2 * s + j]
         for s in (0, 1) for i in (0, 1) for j in (0, 1))
Vf = ((ops[0].T @ ops[0] - nbar[0] * np.eye(16))
      @ (ops[2].T @ ops[2] - nbar[1] * np.eye(16)))


def omega(lam):
    return -kt2 * logsumexp(-np.linalg.eigvalsh(Hf + lam * Vf) / kt2)


exact2 = (omega(0.01) + omega(-0.01) - 2 * omega(0.0)) / (2 * 0.01**2)
formula2 = local_second_order(e2, C2, 0.0, kt2, np.zeros(1), np.ones(1),
                              np.array([1.0, 0.0]))
assert abs(exact2 / formula2 - 1) < 2e-3       # finite step 0.01 in coupling

# --- Thickness scan ---------------------------------------------------------
tab = InPlane(kT, 160)
probe = np.array([-1.2345, -0.0123, 0.777])
direct = np.array([tab.w @ expit(-(tab.ek + y) / kT) for y in probe])
assert np.abs(direct - tab.f(probe)).max() < 1e-5
thick = list(range(2, 10))
scan = {n: compare(Stack(n, U_SPACER), tab) for n in thick}
scan0 = {n: compare(Stack(n, 0.0), tab) for n in thick}
N = min(thick[1:-1], key=lambda n: scan[n]['J'])
st, ex = Stack(N, U_SPACER), scan[N]
P, AP, D = ex['P'], ex['AP'], ex['D']
moment = P['x'][0] - P['x'][1]
assert moment[st.mag].min() > 0.1
ap_moment = AP['x'][0] - AP['x'][1]
assert ap_moment[0] > 0.1 and ap_moment[-1] < -0.1

# --- Tests: response, quadratic form and order of the error -----------------
chiN = response(AP['e'], AP['C'], AP['mu'], tab)
WD = st.W @ D.ravel()
step = 0.05
plus, minus = (band(st, AP['x'] + q * D, tab) for q in (step, -step))
dn_fd = (plus[1] - minus[1]).ravel() / (2 * step)
assert np.abs(dn_fd - chiN @ WD).max() < 1e-2 * np.abs(chiN @ WD).max()


def quad(y):
    wy = st.W @ y.ravel()
    return 0.5 * (wy @ chiN @ wy - y.ravel() @ wy)


def path_error(lam):
    y = AP['x'] + lam * D
    return band(st, y, tab)[0] - st.double_count(y) - AP['F']


curv = (path_error(0.1) + path_error(-0.1)) / (2 * 0.1**2)
assert abs(curv - quad(D)) < 1e-2 * ex['scale']
assert abs(ex['err'] - quad(D)) < 0.3 * ex['scale']   # third order remains
order = np.log2(abs(path_error(1 / 8) / path_error(1 / 16)))
assert abs(order - 2) < 0.1
first_fd = (plus[0] - minus[0]) / (2 * step)
first = AP['x'].ravel() @ WD
assert abs(first_fd - first) < 1e-3 * np.sum(np.abs(AP['x'].ravel() * WD))
Dc = np.tile(D.mean(0), (2, 1))
Ds = D - Dc
q_charge, q_spin = quad(Dc), quad(Ds)
q_cross = quad(D) - q_charge - q_spin
assert q_charge <= 0
stability = np.linalg.eigvals(chiN @ st.W).real.max()
assert stability < 1                            # AP is stable to collinear changes
naive = AP['Fb'] - P['Fb']

# --- Test: in-plane sampling ------------------------------------------------
fine = InPlane(kT, 200)
Jf_fine = band(st, ex['frozen'], fine)[0] - band(st, P['x'], fine)[0]
mesh_change = abs(Jf_fine - ex['Jf'])
assert mesh_change < 1e-6

# --- Test: weak interfaces, interacting and non-interacting spacer ----------
s_hi, s_lo = 0.12, 0.06
w1 = [compare(Stack(4, U_SPACER, s), tab) for s in (s_hi, s_lo)]
w0 = [compare(Stack(4, 0.0, s), tab) for s in (s_hi, s_lo)]
assert w1[0]['err'] > 0 and w1[1]['err'] > 0
exp_err = np.log2(w1[0]['err'] / w1[1]['err'])
exp_J = np.log2(abs(w1[0]['J'] / w1[1]['J']))
exp_scale0 = np.log2(w0[0]['scale'] / w0[1]['scale'])
assert abs(exp_err - 4) < 1 and abs(exp_J - 4) < 1    # s is finite
assert abs(exp_scale0 - 8) < 1
rel1 = [abs(q['err'] / q['J']) for q in w1]
rel0 = abs(w0[0]['err'] / w0[0]['J'])
assert rel0 < 0.1 * rel1[0]

# --- Neglected effects for the example --------------------------------------
dn = (AP['x'] - P['x']).sum(0)
unit = sc.e / (2 * sc.epsilon_0 * a)
coulomb = unit * np.sum(np.cumsum(dn)[:-1]**2)
z = np.arange(st.L)
pair = -unit / 2 * dn @ np.abs(z[:, None] - z[None, :]) @ dn
assert abs(coulomb - pair) < 1e-9 + 1e-6 * coulomb
corr = [local_second_order(q['e'], q['C'], q['mu'], kT, tab.ek, tab.w, st.U)
        for q in (P, AP)]
rough = (scan[N - 1]['J'] + 2 * ex['J'] + scan[N + 1]['J']) / 4
loss = 0.10
mean = P['x'].mean(0)
x_hot = np.where(st.mag, mean + (1 - loss) * (P['x'] - mean), P['x'])
J_hot = band(st, st.flip_right(x_hot), tab)[0] - band(st, x_hot, tab)[0]

# --- Output -----------------------------------------------------------------
print(f"hopping t = {t} eV, bandwidth 12t = {12*t:.1f} eV, a = {a*1e9} nm")
print(f"U magnet = {U_MAG} eV, U spacer = {U_SPACER} eV")
print(f"site energy magnet = {EPS_MAG} eV, spacer = {EPS_SPACER} eV")
print(f"nominal electrons per site: magnet {N_MAG}, spacer {N_SPACER}")
print(f"layers per magnet = {M_LAYERS} ({M_LAYERS*a*1e9:.2f} nm)")
print(f"T = {temperature:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"1 meV per cell = {to_mJ*1e-3:.4f} mJ/m^2")
print("J in mJ/m^2: N, nm | U_sp=1 eV: SCF, frozen | U_sp=0: SCF, frozen")
for n in thick:
    q, r = scan[n], scan0[n]
    print(f"{n:2d} {n*a*1e9:.2f} | {q['J']*to_mJ:9.5f} {q['Jf']*to_mJ:9.5f}"
          f" | {r['J']*to_mJ:9.5f} {r['Jf']*to_mJ:9.5f}")
print(f"EXAMPLE spacer N = {N} ({N*a*1e9:.2f} nm), U spacer = {U_SPACER} eV")
print(f"electrons per cell = {st.ne:.2f}")
print(f"mu: P {P['mu']:.6f} eV, AP {AP['mu']:.6f} eV")
print("P electrons per layer:", np.round(P['x'].sum(0)[:st.m + N], 4))
print("P moment per layer (mu_B):", np.round(moment[:st.m + N], 4))
print(f"largest exchange splitting = {(st.U*moment).max():.3f} eV")
print(f"total F: P {P['F']:.8f} eV, AP {AP['F']:.8f} eV")
print(f"SCF difference = {ex['J']*1e3:.6f} meV = {ex['J']*to_mJ:.5f} mJ/m^2")
print(f"frozen difference = {ex['Jf']*1e3:.6f} meV"
      f" = {ex['Jf']*to_mJ:.5f} mJ/m^2")
print(f"force-theorem error = {ex['err']*1e3:.6f} meV,"
      f" |error/J| = {abs(ex['err']/ex['J'])*100:.2f} %")
for name, sel in (("magnet", st.mag), ("spacer", ~st.mag)):
    print(f"max |dn|, |dm| frozen-SCF, {name}:"
          f" {np.abs(D.sum(0))[sel].max():.3e},"
          f" {np.abs(D[0]-D[1])[sel].max():.3e}")
print(f"quadratic form = {quad(D)*1e3:.6f} meV")
print(f"  charge {q_charge*1e3:.6f}, spin {q_spin*1e3:.6f},"
      f" cross {q_cross*1e3:.6f} meV")
print(f"measured order of the error = {order:.4f}")
print(f"band difference of two SCF runs = {naive*1e3:.6f} meV")
print(f"largest eigenvalue of chi_N W in AP = {stability:.4f}")
print(f"change on finer k mesh = {mesh_change*1e3:.2e} meV")
print(f"cluster check of total F: gap = {cluster_gap:.2e} eV")
print(f"WEAK INTERFACES N = 4, hopping factors {s_hi}, {s_lo}")
print(f"U_sp=1 eV: exponent of error {exp_err:.3f}, of J {exp_J:.3f}")
print(f"U_sp=1 eV: |error/J| = {rel1[0]:.4f}, {rel1[1]:.4f}")
print(f"U_sp=0: exponent of sum U D^2 /2 = {exp_scale0:.3f}")
print(f"U_sp=0: |error/J| at factor {s_hi} = {rel0:.2e}")
print("NEGLECTED EFFECTS for the example")
print(f"interlayer Coulomb, upper bound on AP shift = {coulomb*1e3:.5f} meV"
      f" = {coulomb*to_mJ:.5f} mJ/m^2")
print(f"local 2nd-order correlation: P {corr[0]*1e3:.4f} meV,"
      f" AP-P {(corr[1]-corr[0])*1e3:.5f} meV"
      f" = {(corr[1]-corr[0])*to_mJ:.5f} mJ/m^2")
print(f"J averaged over N-1, N, N+1 (1:2:1) = {rough*to_mJ:.5f} mJ/m^2")
print(f"frozen J with magnet splitting cut by {loss*100:.0f} %"
      f" = {J_hot*to_mJ:.5f} mJ/m^2")
print("all assertions hold")
```

It prints:

```
hopping t = 0.4 eV, bandwidth 12t = 4.8 eV, a = 0.25 nm
U magnet = 4.5 eV, U spacer = 1.0 eV
site energy magnet = 0.1 eV, spacer = 0.0 eV
nominal electrons per site: magnet 0.5, spacer 0.8
layers per magnet = 4 (1.00 nm)
T = 300 K, kT = 25.85 meV
1 meV per cell = 2.5635 mJ/m^2
J in mJ/m^2: N, nm | U_sp=1 eV: SCF, frozen | U_sp=0: SCF, frozen
 2 0.50 |   3.38393   3.61666 |   4.02465   4.02992
 3 0.75 |  -0.12656  -0.01821 |  -3.41579  -3.40975
 4 1.00 |  -0.64629  -0.60004 |   1.92568   1.92743
 5 1.25 |   0.56563   0.58923 |  -0.86281  -0.86368
 6 1.50 |  -0.34011  -0.33329 |  -0.02308  -0.02354
 7 1.75 |   0.11141   0.11978 |   0.45159   0.45162
 8 2.00 |   0.06058   0.06245 |  -0.43869  -0.43838
 9 2.25 |  -0.11445  -0.11334 |   0.27698   0.27710
EXAMPLE spacer N = 4 (1.00 nm), U spacer = 1.0 eV
electrons per cell = 7.20
mu: P 0.111529 eV, AP 0.112032 eV
P electrons per layer: [0.5041 0.5031 0.5029 0.4955 0.7963 0.7981 0.7981 0.7963]
P moment per layer (mu_B): [ 0.5032  0.5005  0.4988  0.4589 -0.0135 -0.0034 -0.0034 -0.0135]
largest exchange splitting = 2.264 eV
total F: P -5.19958380 eV, AP -5.19983591 eV
SCF difference = -0.252113 meV = -0.64629 mJ/m^2
frozen difference = -0.234073 meV = -0.60004 mJ/m^2
force-theorem error = 0.018040 meV, |error/J| = 7.16 %
max |dn|, |dm| frozen-SCF, magnet: 5.066e-04, 5.949e-04
max |dn|, |dm| frozen-SCF, spacer: 7.609e-04, 6.133e-03
quadratic form = 0.018045 meV
  charge -0.002494, spin 0.018739, cross 0.001800 meV
measured order of the error = 2.0000
band difference of two SCF runs = -2.034305 meV
largest eigenvalue of chi_N W in AP = 0.4815
change on finer k mesh = 2.91e-08 meV
cluster check of total F: gap = 1.11e-09 eV
WEAK INTERFACES N = 4, hopping factors 0.12, 0.06
U_sp=1 eV: exponent of error 3.984, of J 3.979
U_sp=1 eV: |error/J| = 0.0372, 0.0371
U_sp=0: exponent of sum U D^2 /2 = 7.947
U_sp=0: |error/J| at factor 0.12 = 1.60e-06
NEGLECTED EFFECTS for the example
interlayer Coulomb, upper bound on AP shift = 0.23686 meV = 0.60719 mJ/m^2
local 2nd-order correlation: P -142.2614 meV, AP-P 0.70111 meV = 1.79728 mJ/m^2
J averaged over N-1, N, N+1 (1:2:1) = -0.21338 mJ/m^2
frozen J with magnet splitting cut by 10 % = 0.26499 mJ/m^2
all assertions hold
```
